**Slab transmission by discrete ordinates with analytic spatial modes**

For isotropic incidence and elastic isotropic scattering without absorption, the program tests \(T=(4/3)/(l+2q(l))\), where \(l=L/\lambda\) is the thickness in mean free paths and \(2q(l)\) tends to 1.4209. It asserts that the ordinates agree with a Galerkin solution of the integral equation for the density within \(10^{-5}\) at five thicknesses; the largest printed difference is \(1.2\times10^{-7}\). It also asserts flux conservation, agreement with layer doubling, the thin-slab slope, the faster-than-\(e^{-l}\) fall of the thick-slab remainder between \(l=3\) and 5, and the value of \(q\) by separate routes. The interpolation \((4/3)/(l+4/3)\) is found to err by at most 3.37%, near \(l=0.69\), while the thick-slab law is within 0.1% beyond \(l=1.84\). For a 20 nm silicon transistor base with rough typical parameters, the computed current density is 0.313 mA/µm², against 0.321 from the interpolation and 0.518 from plain diffusion. Estimates of neglected effects show that an energy-dependent mean free path (−10.5% in the Born approximation for screened acceptors, rescaled to the assumed diffusion constant; only the sign and rough size are reliable) and a built-in base field (a factor 1.58 for a drop of one \(kT\), in the diffusive limit) matter more here than the 2.4% interpolation error.

## Verification by program

```python
"""Transmission of a slab with elastic isotropic scattering.

Result under test: for isotropic incidence from one side, the transmitted
fraction of the incident flux is T = (4/3)/(l + 2 q(l)), l = L/lambda, where
2 q(l) tends to 1.4209 for thick slabs. The simple interpolation replaces
2 q(l) by 4/3.
Symbols: L thickness, lambda mean free path, mu direction cosine (nodes on
(0,1) with weights w), k decay constants of the discrete modes in 1/lambda,
q extrapolation length in units of lambda.
Example: minority electrons in the neutral base of a silicon n-p-n transistor.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn, roots_genlaguerre


def half_range_nodes(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def decay_constants(mu, w):
    root_w = np.sqrt(w)
    matrix = (np.eye(len(mu)) - np.outer(root_w, root_w)) / np.outer(mu, mu)
    return np.sqrt(np.linalg.eigvalsh(matrix)[1:])   # drop the zero mode


def make_solver(count):
    """Discrete-ordinates solver with exact spatial modes."""
    mu, w = half_range_nodes(count)
    k = decay_constants(mu, w)
    minus = 1 / (1 - np.outer(mu, k))
    plus = 1 / (1 + np.outer(mu, k))

    def solve(l):
        fade = np.exp(-k * l)
        columns = np.column_stack([-(l / 2 + mu), minus - plus * fade])
        scale = np.abs(columns).max(axis=0)
        amp = np.linalg.solve(columns / scale, np.full(count, 0.5)) / scale
        outgoing = 0.5 + amp[0] * (mu - l / 2) + (plus - minus * fade) @ amp[1:]
        return -4 * amp[0] / 3, 2 * np.sum(w * mu * outgoing)

    return solve, np.sum(mu) - np.sum(1 / k)


def galerkin(l, cells):
    """Integral equation for the density, piecewise constant, graded cells."""
    x = l * (1 - np.cos(np.pi * np.arange(cells + 1) / cells)) / 2
    h = np.diff(x)
    g = expn(3, np.abs(x[:, None] - x[None, :]))
    pair = g[1:, :-1] - g[:-1, :-1] - g[1:, 1:] + g[:-1, 1:] + np.diag(2 * h)
    source = -0.5 * np.diff(expn(3, x))
    density = np.linalg.solve(np.diag(h) - 0.5 * pair, source)
    escape = np.diff(expn(3, np.maximum(l - x, 0)))
    return 2 * (expn(3, l) + density @ escape)


def integral_equation(l, cells=250):
    coarse, fine = galerkin(l, cells), galerkin(l, 2 * cells)
    return fine + (fine - coarse) / 3                # error falls as 1/cells^2


def doubling(depth, moments, count):
    """Layer doubling for any angular kernel; depth in scattering paths."""
    mu, w = half_range_nodes(count)
    order = np.arange(len(moments))
    leg = np.polynomial.legendre.legvander(mu, len(moments) - 1)
    coef = 0.5 * (2 * order + 1) * moments
    same = (leg * coef) @ leg.T * w
    cross = (leg * coef * (-1.0) ** order) @ leg.T * w
    loss = (np.eye(count) - same) / mu[:, None]
    gain = cross / mu[:, None]
    steps = max(0, int(np.ceil(np.log2(depth / (0.5 * mu.min())))))
    e = expm(np.block([[-loss, gain], [-gain, loss]]) * depth / 2**steps)
    a, b = e[:count, :count], e[:count, count:]
    c, d = e[count:, :count], e[count:, count:]
    refl = -np.linalg.solve(d, c)
    trans = a + b @ refl
    for _ in range(steps):
        inner = np.linalg.solve(np.eye(count) - refl @ refl, trans)
        refl, trans = refl + trans @ refl @ inner, trans @ inner
    return 2 * np.sum(w * mu * trans.sum(axis=1))


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- universal transmission curve ----------
N = 32
solve, q_sum = make_solver(N)


def T_exact(l):
    return solve(l)[0]


def q_integrand(t):
    if t < 0.03:                                     # series avoids cancellation
        return 0.6 - (3 / 7 - 9 / 50) * t**2
    return -np.log(3 * (1 - np.arctan(t) / t) / t**2) / t**2


q = (quad(q_integrand, 0, 1, epsabs=1e-11)[0]
     + quad(q_integrand, 1, np.inf, epsabs=1e-11)[0]) / np.pi
assert abs(q_sum - q) < 1e-5


def T_simple(l):
    return (4 / 3) / (l + 4 / 3)


def T_thick(l):
    return (4 / 3) / (l + 2 * q)


def simple_error(l):
    return T_simple(l) / T_exact(l) - 1


def thick_error(l):
    return T_thick(l) / T_exact(l) - 1


show("q from integral", q, "lambda", 8)
show("2q from integral", 2 * q, "lambda", 8)
for count in (4, 8, 16, 32):
    show(f"q from discrete sum, N={count}", make_solver(count)[1], "lambda", 8)

print("L/lambda | T ordinates | simple error % | thick error % | 2q(l)")
largest_gap = 0.0
for l in (0.1, 0.3, 1.0, 3.0, 10.0):
    T, R = solve(l)
    T_int = integral_equation(l)
    largest_gap = max(largest_gap, abs(T - T_int))
    assert abs(T - T_int) < 1e-5
    assert abs(T + R - 1) < 1e-8
    print(f"{l:5.1f} | {T:.6f} | {100*simple_error(l):.3f} | "
          f"{100*thick_error(l):.4f} | {4/(3*T)-l:.5f}")
    if l == 10.0:
        q2_integral = 4 / (3 * T_int) - l
        assert abs(q2_integral - 2 * q) < 2e-4
show("largest T difference, ordinates vs integral equation", largest_gap, "", 2)
show("2q from integral equation at L/lambda=10", q2_integral, "lambda", 6)

solve16 = make_solver(16)[0]
for l in (0.3, 3.0):
    assert abs(doubling(l, np.array([1.0]), 16) - solve16(l)[0]) < 1e-8

thin_slope = (1 - integral_equation(1e-3, 40)) / 1e-3
assert abs(thin_slope - 1) < 0.02                    # next term is l*log(l)
show("(1-T)/l at l=0.001", thin_slope, "", 4)


def remainder(l):
    return 2 * q_sum - (4 / (3 * T_exact(l)) - l)


assert 0 < remainder(5) < np.exp(-2) * remainder(3)
show("2q-2q(l) at l=3", remainder(3), "lambda", 3)
show("2q-2q(l) at l=5", remainder(5), "lambda", 3)
for l in np.geomspace(0.02, 10, 40):
    assert simple_error(l) > 0 and remainder(l) > -1e-8

peak = minimize_scalar(lambda l: -simple_error(l), bounds=(0.05, 5),
                       method="bounded", options={"xatol": 1e-6})
show("largest simple error", -100 * peak.fun, "%", 4)
show("at L/lambda", peak.x, "", 3)
equal = brentq(lambda l: simple_error(l) + thick_error(l), 0.02, 5)
show("simple and thick errors equal in size at L/lambda", equal, "", 3)
one_percent = brentq(lambda l: simple_error(l) - 0.01, 2, 30)
show("simple error below 1 % beyond L/lambda", one_percent, "", 3)
thick_good = brentq(lambda l: thick_error(l) + 0.001, 0.1, 10)
show("thick error below 0.1 % beyond L/lambda", thick_good, "", 3)

# ---------- kinetic relations, speeds in sqrt(kT/m), path = 1 ----------
norm = quad(lambda v: v**2 * np.exp(-v**2 / 2), 0, np.inf)[0]
D_unit = quad(lambda v: v**3 * np.exp(-v**2 / 2), 0, np.inf)[0] / norm \
    * quad(lambda m: 0.5 * m**2, -1, 1)[0]
flux_unit = quad(lambda v: v * np.exp(-v**2 / 2), 0, np.inf)[0] / np.sqrt(2*np.pi)
mean_unit = np.sqrt(8 / np.pi)
assert abs(D_unit - mean_unit / 3) < 1e-8
assert abs(flux_unit - mean_unit / 4) < 1e-8

# ---------- silicon base: rough typical inputs ----------
temperature, width, mobility = 300.0, 20e-9, 250e-4
acceptors, injected, mass = 1e25, 1e23, 0.26 * const.m_e
m_long, m_trans, valleys = 0.92, 0.19, 6
collector_donors, junction_drop, lifetime = 1e23, 1.5, 1e-8
epsilon = 11.7 * const.epsilon_0
kT, e, hbar = const.k * temperature, const.e, const.hbar
D = mobility * kT / e
speed = np.sqrt(8 * kT / (np.pi * mass))
path = 3 * D / speed
l = width / path
T = T_exact(l)
J_ball = e * injected * speed / 4 * 1e-9             # mA/um^2
print(f"Inputs: T={temperature:.0f} K, width={width*1e9:.0f} nm, "
      f"mobility={mobility*1e4:.0f} cm2/Vs, mass={mass/const.m_e:.2f} m_e")
print(f"Inputs: acceptors={acceptors/1e6:.0e}, injected={injected/1e6:.0e}, "
      f"collector donors={collector_donors/1e6:.0e} cm^-3")
print(f"Inputs: junction drop={junction_drop} V, lifetime={lifetime*1e9:.0f} ns, "
      f"m_l={m_long}, m_t={m_trans} m_e")
show("diffusion constant", D * 1e4, "cm2/s", 4)
show("mean thermal speed", speed * 100, "cm/s", 4)
show("mean free path", path * 1e9, "nm", 4)
show("L/lambda", l, "", 4)
show("T computed", T, "", 5)
show("T shift, N=16 to 32", T - solve16(l)[0], "", 2)
show("J ballistic", J_ball, "mA/um2", 4)
show("J computed", J_ball * T, "mA/um2", 4)
show("J thick-slab law", J_ball * T_thick(l), "mA/um2", 4)
show("J simple interpolation", J_ball * T_simple(l), "mA/um2", 4)
show("J plain diffusion", e * D * injected / width * 1e-9, "mA/um2", 4)
show("simple error here", 100 * simple_error(l), "%", 3)
show("thick error here", 100 * thick_error(l), "%", 3)

# ---------- sizes of neglected effects ----------
cosines, cos_w = np.polynomial.legendre.leggauss(200)
screening = np.sqrt(epsilon * kT / (e**2 * acceptors))


def impurity_pattern(energy_kT):
    k2 = 2 * mass * energy_kT * kT / hbar**2
    return 1 / (1 + 2 * k2 * screening**2 * (1 - cosines)) ** 2


def impurity_T(l_transport, count):
    pattern = impurity_pattern(2.0) * cos_w          # mean energy of the flux
    table = np.polynomial.legendre.legvander(cosines, count - 1)
    moments = pattern @ table / pattern.sum()
    return doubling(l_transport / (1 - moments[1]), moments, count), moments[1]


T_a, T_b = impurity_T(8.0, 16)[0], impurity_T(12.0, 16)[0]
assert abs((4 / 3) * (1 / T_b - 1 / T_a) - 4) < 2e-3  # transport path rules
T_forward, mean_cos = impurity_T(l, 20)
show("impurity mean scattering cosine", mean_cos, "", 3)
show("T change, impurity scattering", 100 * (T_forward / T - 1), "%", 3)
show("its shift, N=12 to 20", 100 * (T_forward - impurity_T(l, 12)[0]) / T, "%", 2)

energies, flux_w = roots_genlaguerre(30, 1)
paths = np.array([1 / np.sum(cos_w * (1 - cosines) * impurity_pattern(x))
                  for x in energies])
paths /= flux_w @ paths / flux_w.sum()               # keeps the same D
T_mean = flux_w @ np.array([T_exact(l / p) for p in paths]) / flux_w.sum()
show("T change, energy-dependent path (Born, rescaled to same D)", 100 * (T_mean / T - 1), "%", 3)

speed_ratio = (2 / np.sqrt(m_long) + 4 / np.sqrt(m_trans)) / 6 \
    * np.sqrt(mass / const.m_e)
J_ratio = speed_ratio * T_exact(l * speed_ratio) / T
show("J change, anisotropic mass (valley-averaged speed only)", 100 * (J_ratio - 1), "%", 3)

m_dos = (m_long * m_trans**2) ** (1 / 3) * const.m_e
states = 2 * valleys * (m_dos * kT / (2 * np.pi * hbar**2)) ** 1.5
show("degeneracy correction", 100 * injected / (2**1.5 * states), "%", 2)
show("recombination loss, diffusive limit", 100 * width**2 / (2 * D * lifetime), "%", 2)

depletion = np.sqrt(2 * epsilon * junction_drop / e
                    * (1 / acceptors + 1 / collector_donors))
field = 2 * junction_drop / depletion
return_length = kT / (e * field)
show("peak collector field", field * 1e-8, "MV/cm", 3)
show("length for a kT drop there", return_length * 1e9, "nm", 3)
show("T change, collector return modelled as base longer by that length",
     100 * (T_exact(l + return_length / path) / T - 1), "%", 3)
# rough ionization law for electrons in silicon: 7e5/cm * exp(-1.2 MV/cm / F)
ionized = depletion / field * quad(
    lambda F: 7e7 * np.exp(-1.2e8 / F), field * 1e-2, field)[0]
show("avalanche gain minus one, rough", ionized, "", 2)
tunnel = np.exp(1 - 2 * width * np.sqrt(2 * m_trans * const.m_e * kT) / hbar)
show("tunnelling weight one kT below base edge", tunnel, "", 2)
show("J factor for a built-in drop of one kT (diffusive)", 1/(1 - np.exp(-1)), "", 3)
wave_number = np.sqrt(2 * mass * 2 * kT) / hbar
show("wave number times mean free path", wave_number * path, "", 3)
print("PASS")
```

Printed output:

```
q from integral: 0.71044609 lambda
2q from integral: 1.4208922 lambda
q from discrete sum, N=4: 0.71047157 lambda
q from discrete sum, N=8: 0.7104466 lambda
q from discrete sum, N=16: 0.7104461 lambda
q from discrete sum, N=32: 0.71044609 lambda
L/lambda | T ordinates | simple error % | thick error % | 2q(l)
  0.1 | 0.915703 | 1.587 | -4.2617 | 1.35608
  0.3 | 0.793579 | 2.866 | -2.3674 | 1.38015
  1.0 | 0.553406 | 3.257 | -0.4779 | 1.40932
  3.0 | 0.301645 | 2.005 | -0.0154 | 1.42021
 10.0 | 0.116745 | 0.773 | -0.0000 | 1.42089
largest T difference, ordinates vs integral equation: 1.2e-07
2q from integral equation at L/lambda=10: 1.42088 lambda
(1-T)/l at l=0.001: 0.9961
2q-2q(l) at l=3: 0.000681 lambda
2q-2q(l) at l=5: 5.62e-05 lambda
largest simple error: 3.367 %
at L/lambda: 0.694
simple and thick errors equal in size at L/lambda: 0.254
simple error below 1 % beyond L/lambda: 7.42
thick error below 0.1 % beyond L/lambda: 1.84
Inputs: T=300 K, width=20 nm, mobility=250 cm2/Vs, mass=0.26 m_e
Inputs: acceptors=1e+19, injected=1e+17, collector donors=1e+17 cm^-3
Inputs: junction drop=1.5 V, lifetime=10 ns, m_l=0.92, m_t=0.19 m_e
diffusion constant: 6.463 cm2/s
mean thermal speed: 2.11e+07 cm/s
mean free path: 9.188 nm
L/lambda: 2.177
T computed: 0.37082
T shift, N=16 to 32: 1.9e-09
J ballistic: 0.8453 mA/um2
J computed: 0.3134 mA/um2
J thick-slab law: 0.3133 mA/um2
J simple interpolation: 0.3211 mA/um2
J plain diffusion: 0.5177 mA/um2
simple error here: 2.44 %
thick error here: -0.0569 %
impurity mean scattering cosine: 0.385
T change, impurity scattering: -0.0956 %
its shift, N=12 to 20: 2.8e-06 %
T change, energy-dependent path (Born, rescaled to same D): -10.5 %
J change, anisotropic mass (valley-averaged speed only): -1.73 %
degeneracy correction: 0.13 %
recombination loss, diffusive limit: 0.0031 %
peak collector field: 0.214 MV/cm
length for a kT drop there: 1.21 nm
T change, collector return modelled as base longer by that length: -3.53 %
avalanche gain minus one, rough: 0.0049
tunnelling weight one kT below base edge: 1.6e-06
J factor for a built-in drop of one kT (diffusive): 1.58
wave number times mean free path: 5.46
PASS
```
